# Dirac's spin-exchange identity and the S² matrix over determinants: a numerical check

```python
"""Dirac's spin-exchange identity and the S^2 matrix over determinants.

Result under test, for N spin-1/2 particles (S^2 in units of hbar^2):
    S^2 = N(4-N)/4 + sum over pairs i<j of P_ij,
where P_ij exchanges the spin coordinates of particles i and j.
For determinants of one spatial configuration with n open shells, with
spin-orbitals ordered by spatial orbital, the S^2 matrix has diagonal
M^2 + n/2, and +1 between strings differing by one alpha-beta exchange.
M is the spin projection in units of hbar. Spin 0 is alpha, 1 is beta.
Wave functions are stored as full tensors over N particle coordinates,
each coordinate being 2*orbital + spin.
"""
from itertools import combinations, permutations, product
from math import comb, factorial, sqrt

import numpy as np
from scipy.constants import hbar

SX = np.array([[0.0, 0.5], [0.5, 0.0]])
I_SY = np.array([[0.0, 0.5], [-0.5, 0.0]])   # i times s_y, a real matrix
SZ = np.array([[0.5, 0.0], [0.0, -0.5]])
RAISE = np.array([[0.0, 1.0], [0.0, 0.0]])
TOL = 1e-10


# ---------- operator identity on the complete spin space ----------
def embed(matrix, site, count):
    return np.kron(np.kron(np.eye(2**site), matrix),
                   np.eye(2**(count - site - 1)))


def spin_exchange_matrix(i, j, count):
    labels = np.arange(2**count).reshape((2,) * count)
    target = np.swapaxes(labels, i, j).ravel()
    return np.eye(2**count)[target]


for count in range(1, 7):
    total = [sum(embed(s, i, count) for i in range(count))
             for s in (SX, I_SY, SZ)]
    s2_definition = (total[0] @ total[0] - total[1] @ total[1]
                     + total[2] @ total[2])
    s2_dirac = count * (4 - count) / 4 * np.eye(2**count)
    for i, j in combinations(range(count), 2):
        exchange = spin_exchange_matrix(i, j, count)
        s2_dirac = s2_dirac + exchange
        dot = (embed(SX, i, count) @ embed(SX, j, count)
               - embed(I_SY, i, count) @ embed(I_SY, j, count)
               + embed(SZ, i, count) @ embed(SZ, j, count))
        assert np.allclose(dot, 0.5 * (exchange - 0.5 * np.eye(2**count)),
                           atol=TOL)
    assert np.allclose(s2_definition, s2_dirac, atol=TOL)


# ---------- explicit antisymmetrized wave functions ----------
def signed_permutations(count):
    perms = np.array(list(permutations(range(count))))
    inversions = np.zeros(len(perms), dtype=int)
    for i, j in combinations(range(count), 2):
        inversions += perms[:, i] > perms[:, j]
    return perms, 1.0 - 2.0 * (inversions % 2)


PERMS = {count: signed_permutations(count) for count in (4, 5, 6)}


def determinant(slots, orbitals):
    """Normalized determinant of the (orbital, spin) slots, in that order."""
    count = len(slots)
    perms, signs = PERMS[count]
    codes = np.array([2 * orb + spin for orb, spin in slots])
    tensor = np.zeros((2 * orbitals,) * count)
    np.add.at(tensor, tuple(codes[perms].T), signs / sqrt(factorial(count)))
    return tensor


def total_spin(tensor, matrix):
    """Sum over particles of a one-particle spin matrix."""
    count, width = tensor.ndim, tensor.shape[0]
    result = np.zeros(tensor.size)
    for i in range(count):
        shape = (width**i * (width // 2), 2, width**(count - 1 - i))
        source, target = tensor.reshape(shape), result.reshape(shape)
        for a, b in product(range(2), repeat=2):
            if matrix[a, b] != 0.0:
                target[:, a] += matrix[a, b] * source[:, b]
    return result.reshape(tensor.shape)


def apply_s2(tensor):
    return (total_spin(total_spin(tensor, SX), SX)
            - total_spin(total_spin(tensor, I_SY), I_SY)
            + total_spin(total_spin(tensor, SZ), SZ))


def exchange_part(tensor, i, j, part):
    """Exchange orbital (part=0) or spin (part=1) labels of particles i, j."""
    split = tensor.reshape((tensor.shape[0] // 2, 2) * tensor.ndim)
    return np.swapaxes(split, 2*i + part, 2*j + part).reshape(tensor.shape)


def make_slots(occupations, string):
    slots, spins = [], iter(string)
    for orb, occupation in enumerate(occupations):
        if occupation == 2:
            slots += [(orb, 0), (orb, 1)]
        else:
            slots.append((orb, next(spins)))
    return slots


def exchange_slot_spins(slots, p, q):
    changed = list(slots)
    changed[p] = (slots[p][0], slots[q][1])
    changed[q] = (slots[q][0], slots[p][1])
    return changed


# ---------- the derived matrix rule ----------
def rule_matrix(strings, alpha_first=False):
    n_open = len(strings[0])
    matrix = np.zeros((len(strings), len(strings)))
    for a, left in enumerate(strings):
        projection = n_open / 2 - sum(left)
        matrix[a, a] = projection**2 + n_open / 2
        for b, right in enumerate(strings):
            differ = [k for k in range(n_open) if left[k] != right[k]]
            if len(differ) == 2 and sum(left) == sum(right):
                between = differ[1] - differ[0] - 1
                matrix[a, b] = (-1)**(between + 1) if alpha_first else 1
    return matrix


def all_strings(n_open, n_beta=None):
    return [s for s in product((0, 1), repeat=n_open)
            if n_beta is None or sum(s) == n_beta]


def test_configuration(occupations, strings):
    orbitals, count = len(occupations), sum(occupations)
    slot_lists = [make_slots(occupations, s) for s in strings]
    dets = [determinant(s, orbitals) for s in slot_lists]
    basis = np.array([d.ravel() for d in dets])
    assert np.allclose(basis @ basis.T, np.eye(len(dets)), atol=TOL)
    s2_matrix = np.zeros((len(dets), len(dets)))
    for b, det in enumerate(dets):
        image = apply_s2(det)
        s2_matrix[:, b] = basis @ image.ravel()
        # The configuration is closed under S^2.
        assert np.allclose(image.ravel(), s2_matrix[:, b] @ basis, atol=TOL)
        # Particle exchanges and slot exchanges have the same sum.
        by_particle, by_slot = np.zeros_like(det), np.zeros_like(det)
        for i, j in combinations(range(count), 2):
            by_particle += exchange_part(det, i, j, 1)
            by_slot += determinant(
                exchange_slot_spins(slot_lists[b], i, j), orbitals)
        assert np.allclose(by_particle, by_slot, atol=TOL)
    assert np.allclose(s2_matrix, rule_matrix(strings), atol=TOL)
    # Writing all alpha spin-orbitals first changes only signs.
    reordered = [determinant(sorted(s, key=lambda x: x[1]), orbitals)
                 for s in slot_lists]
    phases = np.array([np.vdot(d, r) for d, r in zip(dets, reordered)])
    assert np.allclose(np.abs(phases), 1, atol=TOL)
    s2_alpha_first = phases[:, None] * s2_matrix * phases[None, :]
    assert np.allclose(s2_alpha_first, rule_matrix(strings, True), atol=TOL)
    return slot_lists, dets, s2_matrix, s2_alpha_first


for occupations in ((1, 1, 1, 1), (2, 1, 2), (1, 2, 1, 1)):
    test_configuration(occupations, all_strings(occupations.count(1)))

# One spin exchange alone breaks antisymmetry; it is minus orbital exchange.
sample = determinant(make_slots((1, 1, 1, 1), (0, 1, 0, 1)), 4)
single = exchange_part(sample, 0, 1, 1)
assert np.allclose(single, -exchange_part(sample, 0, 1, 0), atol=TOL)
assert np.linalg.norm(single + np.swapaxes(single, 0, 2)) > 0.1


# ---------- multiplicities and weights from diagonalization ----------
def multiplicity(n_open, k):
    """Number of spin functions with S = n_open/2 - k for one M."""
    return comb(n_open, k) - (comb(n_open, k - 1) if k > 0 else 0)


for n_open in range(1, 9):
    for n_beta in range(n_open // 2 + 1):
        matrix = rule_matrix(all_strings(n_open, n_beta))
        values, vectors = np.linalg.eigh(matrix)
        found = 0
        for k in range(n_beta + 1):
            spin = n_open / 2 - k
            chosen = np.abs(values - spin * (spin + 1)) < 1e-8
            assert chosen.sum() == multiplicity(n_open, k)
            weights = (vectors[:, chosen]**2).sum(axis=1)
            assert np.allclose(weights, multiplicity(n_open, k)
                               / comb(n_open, n_beta), atol=TOL)
            found += chosen.sum()
        assert found == len(values)

# ---------- worked example: six electrons, four open shells, M = 0 ----------
occupations = (1, 2, 1, 1, 1)
count, n_open = sum(occupations), occupations.count(1)
strings = all_strings(n_open, n_open // 2)
names = ["".join("ab"[s] for s in string) for string in strings]
slot_lists, dets, s2, s2_alpha_first = test_configuration(occupations, strings)

parts = {"inside the double": 0.0, "double with open": 0.0,
         "open with open": 0.0}
for p, q in combinations(range(count), 2):
    orb_p, orb_q = slot_lists[0][p][0], slot_lists[0][q][0]
    if orb_p == orb_q:
        key = "inside the double"
    elif 2 in (occupations[orb_p], occupations[orb_q]):
        key = "double with open"
    else:
        key = "open with open"
    swapped = determinant(exchange_slot_spins(slot_lists[0], p, q),
                          len(occupations))
    parts[key] += np.vdot(dets[0], swapped)
constant = count * (4 - count) / 4
assert abs(constant + sum(parts.values()) - s2[0, 0]) < TOL

values, vectors = np.linalg.eigh(s2)
identity = np.eye(len(strings))
singlet_projector = (s2 - 2 * identity) @ (s2 - 6 * identity) / 12
singlet = singlet_projector[:, 0]
singlet_norm2 = singlet @ singlet
wave = sum(c * d for c, d in zip(singlet, dets))
# A function with M = 0 that the raising operator destroys is a singlet.
assert np.linalg.norm(wave) > 0.1
assert np.linalg.norm(total_spin(wave, RAISE)) < TOL
normalized = singlet / sqrt(singlet_norm2)

print("Spin labels: a = alpha, b = beta; strings list open shells only")
print("Orbital occupations:", occupations)
print(f"Electrons N = {count}, open shells n = {n_open}, M = 0")
print(f"Constant N(4-N)/4 = {constant:.2f} (hbar^2)")
print(f"Spin-exchange contributions to the diagonal for {names[0]} (hbar^2):")
for key, value in parts.items():
    print(f"  {key}: {value:+.2f}")
print(f"Diagonal element of S^2 = {s2[0, 0]:.2f} hbar^2")
print("S^2 matrix, orbital-ordered determinants (hbar^2):")
print("        " + "  ".join(names))
for name, row in zip(names, s2):
    print(f"  {name}" + "".join(f"{round(x):6d}" for x in row))
print("First row with all alpha spin-orbitals first (hbar^2):")
print("      " + "".join(f"{round(x):6d}" for x in s2_alpha_first[0]))
print("Eigenvalues of S^2 (hbar^2):",
      " ".join(f"{abs(x):.4f}" for x in values))
for spin in (0, 1, 2):
    chosen = np.abs(values - spin * (spin + 1)) < 1e-8
    weight = (vectors[0, chosen]**2).sum()
    print(f"S = {spin}: {chosen.sum()} functions, "
          f"weight in {names[0]} = {weight:.6f}")
print(f"Singlet projected from {names[0]}, coefficients before normalization:")
print("  " + " ".join(f"{x:+.6f}" for x in singlet))
print(f"Squared norm of the projected singlet = {singlet_norm2:.6f}")
print("Normalized singlet coefficients:")
print("  " + " ".join(f"{x:+.6f}" for x in normalized))
print(f"hbar = {hbar:.9e} J s")
print(f"Mean S^2 of {names[0]} = {s2[0, 0] * hbar**2:.6e} J^2 s^2")
print(f"Quintet S^2 = {values[-1] * hbar**2:.6e} J^2 s^2")
print("all assertions hold")
```

Printed output:

```
Spin labels: a = alpha, b = beta; strings list open shells only
Orbital occupations: (1, 2, 1, 1, 1)
Electrons N = 6, open shells n = 4, M = 0
Constant N(4-N)/4 = -3.00 (hbar^2)
Spin-exchange contributions to the diagonal for aabb (hbar^2):
  inside the double: -1.00
  double with open: +4.00
  open with open: +2.00
Diagonal element of S^2 = 2.00 hbar^2
S^2 matrix, orbital-ordered determinants (hbar^2):
        aabb  abab  abba  baab  baba  bbaa
  aabb     2     1     1     1     1     0
  abab     1     2     1     1     0     1
  abba     1     1     2     0     1     1
  baab     1     1     0     2     1     1
  baba     1     0     1     1     2     1
  bbaa     0     1     1     1     1     2
First row with all alpha spin-orbitals first (hbar^2):
           2    -1     1     1    -1     0
Eigenvalues of S^2 (hbar^2): 0.0000 0.0000 2.0000 2.0000 2.0000 6.0000
S = 0: 2 functions, weight in aabb = 0.333333
S = 1: 3 functions, weight in aabb = 0.500000
S = 2: 1 functions, weight in aabb = 0.166667
Singlet projected from aabb, coefficients before normalization:
  +0.333333 -0.166667 -0.166667 -0.166667 -0.166667 +0.333333
Squared norm of the projected singlet = 0.333333
Normalized singlet coefficients:
  +0.577350 -0.288675 -0.288675 -0.288675 -0.288675 +0.577350
hbar = 1.054571818e-34 J s
Mean S^2 of aabb = 2.224243e-68 J^2 s^2
Quintet S^2 = 6.672730e-68 J^2 s^2
all assertions hold
```
